# The lower adiabatic barrier of two symmetric coupled wells: verification in Python

```python
# Result under test: two equal harmonic diabats with reorganization energy L
# and constant coupling V have a lower adiabatic barrier (L-2|V|)^2/(4L)
# for |V| < L/2, and no barrier for |V| >= L/2.
# y: dimensionless coordinate, diabatic minima at y=-1 and y=+1.
# L: energy of one diabat at the minimum of the other. Energies are in eV.
# bias: energy by which state 2 is lowered relative to state 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import null_space
from scipy.optimize import minimize, minimize_scalar


def lowest_eigenvalue(u1, u2, coupling):
    u1, u2, coupling = np.broadcast_arrays(u1, u2, coupling)
    h = np.empty(u1.shape + (2, 2))
    h[..., 0, 0] = u1
    h[..., 1, 1] = u2
    h[..., 0, 1] = coupling
    h[..., 1, 0] = coupling
    return np.linalg.eigvalsh(h)[..., 0]


def lower_surface(y, L, V, bias=0.0):
    y = np.asarray(y, dtype=float)
    return lowest_eigenvalue(L * (1 + y)**2 / 4 + bias / 2,
                             L * (1 - y)**2 / 4 - bias / 2, V)


def find_extrema(surface):
    """Search a grid for minima and maxima, then refine each one."""
    grid = np.linspace(-1.5, 1.5, 301)
    f = surface(grid)
    found = {1: [], -1: []}
    for sign in (1, -1):
        g = sign * f
        for i in range(1, len(grid) - 1):
            if g[i] < g[i - 1] and g[i] <= g[i + 1]:
                r = minimize_scalar(lambda y: sign * float(surface(y)),
                                    bounds=(grid[i - 1], grid[i + 1]),
                                    method="bounded",
                                    options={"xatol": 1e-10})
                found[sign].append((r.x, sign * r.fun))
    return found[1], found[-1]


def searched_barriers(surface):
    """Barriers seen from the left and right wells; zero for one well."""
    minima, maxima = find_extrema(surface)
    if not maxima:
        assert len(minima) == 1
        return 0.0, 0.0
    assert len(minima) == 2 and len(maxima) == 1
    return maxima[0][1] - minima[0][1], maxima[0][1] - minima[1][1]


def barrier_formula(L, V):
    return (L - 2 * abs(V))**2 / (4 * L) if abs(V) < L / 2 else 0.0


# Barrier, positions and energies against numerical search.
largest_error = 0.0
for L_test in (0.7, 2.0, 3.1):
    for ratio in (0.03, -0.1, 0.25, -0.4, 0.45, 0.5, 0.6, -0.9):
        V_test = ratio * L_test
        surface = lambda y: lower_surface(y, L_test, V_test)
        left, right = searched_barriers(surface)
        expected = barrier_formula(L_test, V_test)
        largest_error = max(largest_error, abs(left - expected),
                            abs(right - expected))
        minima, maxima = find_extrema(surface)
        if abs(ratio) < 0.5:
            y_expected = np.sqrt(1 - 4 * ratio**2)
            assert abs(minima[1][0] - y_expected) < 1e-5
            assert abs(minima[0][0] + y_expected) < 1e-5
            assert abs(minima[0][1] + V_test**2 / L_test) < 1e-9
            assert abs(maxima[0][0]) < 1e-5
            assert abs(maxima[0][1] - L_test / 4 + abs(V_test)) < 1e-9
        else:
            # A quartic minimum is located less sharply than its energy.
            assert abs(minima[0][0]) < 2e-3
assert largest_error < 1e-9

# At threshold the lower surface starts with a quartic term.
small_y = 0.1
quartic_rise = float(lower_surface(small_y, 2.0, 1.0)
                     - lower_surface(0.0, 2.0, 1.0))
assert abs(quartic_rise / (2.0 * small_y**4 / 16) - 1) < 0.01

# Three modes: locate a well and the lowest point on the crossing plane.
stiffness = np.array([0.8, 1.7, 3.2])
displacement = np.array([0.9, -0.6, 0.5])
L_modes = 0.5 * np.sum(stiffness * displacement**2)
V_modes = 0.12 * L_modes


def many_mode_surface(x):
    u1 = 0.5 * np.sum(stiffness * (x + displacement / 2)**2)
    u2 = 0.5 * np.sum(stiffness * (x - displacement / 2)**2)
    return float(lowest_eigenvalue(u1, u2, V_modes))


well = minimize(many_mode_surface, -displacement / 2)
plane = null_space((stiffness * displacement)[None, :])
crossing = minimize(lambda z: many_mode_surface(plane @ z), [0.3, -0.2])
many_mode_barrier = crossing.fun - well.fun
assert abs(many_mode_barrier - barrier_formula(L_modes, V_modes)) < 1e-6

# Rough model inputs for neighbouring oxygen sites in SiO2.
L = 2.0
V = 0.2
phonon = 0.05
distance_nm = 0.26
field_MV_cm = 5.0
temperature = 400.0
kT = const.k * temperature / const.e
surface = lambda y: lower_surface(y, L, V)
minima, maxima = find_extrema(surface)
y_min, E_min = minima[1]
E_top = maxima[0][1]
barrier = E_top - E_min

# Curvatures and nuclear frequencies from finite differences.
step = 1e-3


def curvature(y):
    return float(surface(y + step) - 2 * surface(y)
                 + surface(y - step)) / step**2


top_curvature = curvature(0.0)
well_curvature = curvature(y_min)
assert abs(top_curvature - (L / 2 - L**2 / (4 * V))) < 1e-3
assert abs(well_curvature - L / 2 * (1 - 4 * V**2 / L**2)) < 1e-3
kinetic = phonon**2 / L
oscillator_grid = np.linspace(-1.2, 1.2, 501)
spacing = oscillator_grid[1] - oscillator_grid[0]
oscillator = (np.diag(2 * kinetic / spacing**2 + L * oscillator_grid**2 / 4)
              - kinetic / spacing**2 * (np.eye(501, k=1) + np.eye(501, k=-1)))
levels = np.linalg.eigvalsh(oscillator)
assert abs(levels[1] - levels[0] - phonon) < 1e-4
barrier_quantum = np.sqrt(-2 * kinetic * top_curvature)
well_quantum = np.sqrt(2 * kinetic * well_curvature)
assert abs(barrier_quantum - phonon * np.sqrt(L / (2 * V) - 1)) < 1e-4
assert abs(well_quantum - phonon * np.sqrt(1 - 4 * V**2 / L**2)) < 1e-4


def transmission(potential, width, energies):
    """Transmission through thin constant slices between flat regions."""
    k_out = np.sqrt(energies / kinetic)
    psi = np.ones(len(energies), dtype=complex)
    slope = 1j * k_out
    for u in potential[::-1]:
        q = np.sqrt((energies - u) / kinetic + 1e-12 + 0j)
        c, s = np.cos(q * width), np.sin(q * width)
        psi, slope = psi * c - slope * s / q, psi * q * s + slope * c
    incoming = (psi + slope / (1j * k_out)) / 2
    return 1 / np.abs(incoming)**2


# Check the transmission routine on a sech-squared barrier.
test_height, inverse_width = 0.32, 2.5
edges = np.linspace(-4, 4, 2001)
centres = (edges[1:] + edges[:-1]) / 2
test_energies = np.array([0.25, 0.29, 0.32, 0.35])
numeric_P = transmission(test_height / np.cosh(inverse_width * centres)**2,
                         edges[1] - edges[0], test_energies)
sinh2 = np.sinh(np.pi * np.sqrt(test_energies / kinetic) / inverse_width)**2
cosh2 = np.cosh(np.pi / 2 * np.sqrt(
    4 * test_height / (kinetic * inverse_width**2) - 1))**2
analytic_P = sinh2 / (sinh2 + cosh2)
assert np.max(np.abs(numeric_P / analytic_P - 1)) < 0.01

# Thermal transmission on the lower surface alone, flat beyond its two minima.
# This leaves out the turning of the electronic state near the crossing.
# Scattering on both coupled states gives a factor of about 1.22 here, so the
# lower surface alone overestimates the rate by about 20%.
edges = np.linspace(-y_min, y_min, 1001)
centres = (edges[1:] + edges[:-1]) / 2
energies = np.linspace(1e-5, barrier + 16 * kT, 2501)
P = transmission(surface(centres) - E_min, edges[1] - edges[0], energies)
integrand = P * np.exp((barrier - energies) / kT) / kT
tunnel_factor = np.sum((integrand[1:] + integrand[:-1])
                       * np.diff(energies)) / 2
u_top = barrier_quantum / kT
parabolic_factor = (u_top / 2) / np.sin(u_top / 2)
# The parabolic estimate leaves out the strong anharmonicity of the top.
assert abs(tunnel_factor / parabolic_factor - 1) < 0.25
u_well = well_quantum / kT
zero_point_factor = 2 * np.sinh(u_well / 2) / u_well
crossover_T = barrier_quantum * const.e / (2 * np.pi * const.k)

# Landau-Zener exponent against direct propagation at weaker coupling.
V_sweep = 0.05
hbar_speed = 2 * phonon * np.sqrt(kT / L)


def sweep_matrix(y):
    return np.array([[L * y / 2, V_sweep], [V_sweep, -L * y / 2]])


start = np.linalg.eigh(sweep_matrix(-2.0))[1][:, 0].astype(complex)
sweep = solve_ivp(lambda y, c: -1j * sweep_matrix(y) @ c / hbar_speed,
                  (-2.0, 2.0), start, method="DOP853",
                  rtol=1e-8, atol=1e-10)
upper_state = np.linalg.eigh(sweep_matrix(2.0))[1][:, 1]
missed_direct = abs(np.vdot(upper_state, sweep.y[:, -1]))**2
missed_formula = np.exp(-np.pi * V_sweep**2 / (phonon * np.sqrt(L * kT)))
assert abs(missed_direct - missed_formula) < 0.01
reduced_energy = np.linspace(1e-5, 40, 20001)
missed = np.exp(-reduced_energy - np.pi * V**2
                / (phonon * np.sqrt(L * kT * reduced_energy)))
missed_average = np.sum((missed[1:] + missed[:-1])
                        * np.diff(reduced_energy)) / 2
assert missed_average < 0.02

# Field bias and coordinate-dependent coupling.
bias = field_MV_cm * 1e8 * distance_nm * 1e-9
downhill, uphill = searched_barriers(
    lambda y: lower_surface(y, L, V, bias))
assert abs(downhill - (barrier - bias * y_min / 2)) < 0.005
assert abs(uphill - (barrier + bias * y_min / 2)) < 0.005
varying_barrier = searched_barriers(
    lambda y: lower_surface(y, L, V * (1 - 0.5 * np.asarray(y)**2)))[0]

print(f"Largest barrier error in search tests: {largest_error:.1e} eV")
print(f"Three-mode L: {L_modes:.5f} eV")
print(f"Three-mode V: {V_modes:.5f} eV")
print(f"Three-mode searched barrier: {many_mode_barrier:.5f} eV")
print(f"Example L: {L:.3f} eV")
print(f"Example V: {V:.3f} eV")
print(f"Diabatic phonon energy: {phonon:.3f} eV")
print(f"Site distance: {distance_nm:.2f} nm")
print(f"Oxide field: {field_MV_cm:.1f} MV/cm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Diabatic crossing energy L/4: {L / 4:.4f} eV")
print(f"Threshold coupling L/2: {L / 2:.4f} eV")
print(f"Adiabatic minima at y = +/-: {y_min:.5f} (dimensionless)")
print(f"Energy at adiabatic minima: {E_min:.5f} eV")
print(f"Energy at barrier top: {E_top:.5f} eV")
print(f"Adiabatic barrier: {barrier:.5f} eV")
print(f"Adiabatic barrier, converted: {barrier * 1000:.1f} meV")
print(f"Adiabatic gap at crossing 2V: {2 * V:.3f} eV")
print(f"exp(-barrier/kT): {np.exp(-barrier / kT):.3e} (dimensionless)")
print(f"exp(-(L/4)/kT): {np.exp(-L / (4 * kT)):.3e} (dimensionless)")
print(f"Factor from omitted well lowering: {np.exp(-E_min / kT):.3f}"
      " (dimensionless)")
for V_scan in (0.0, 0.2, 0.4, 0.6, 0.8, 1.0, 1.2):
    scan = searched_barriers(lambda y: lower_surface(y, L, V_scan))[0]
    assert abs(scan - barrier_formula(L, V_scan)) < 1e-8
    print(f"Scan V = {V_scan:.1f} eV: searched barrier = {scan:.5f} eV")
print(f"Curvature at top: {top_curvature:.4f} eV per y^2")
print(f"Curvature at wells: {well_curvature:.4f} eV per y^2")
print(f"Well vibrational quantum: {well_quantum:.5f} eV")
print(f"Barrier-frequency quantum: {barrier_quantum:.5f} eV")
print(f"Parabolic crossover temperature: {crossover_T:.1f} K")
print(f"Parabolic tunnelling factor: {parabolic_factor:.3f} (dimensionless)")
print(f"Lower-surface transmission factor: {tunnel_factor:.3f} (dimensionless)")
print(f"Well zero-point factor: {zero_point_factor:.3f} (dimensionless)")
print(f"Combined nuclear quantum factor, lower surface only: "
      f"{tunnel_factor * zero_point_factor:.3f} (dimensionless)")
print(f"Landau-Zener missed fraction: {missed_average:.2e} (dimensionless)")
print(f"Bias for hop along field: {bias:.4f} eV")
print(f"Downhill barrier with bias: {downhill:.5f} eV")
print(f"Uphill barrier with bias: {uphill:.5f} eV")
print(f"Downhill Boltzmann gain: {np.exp((barrier - downhill) / kT):.3f}"
      " (dimensionless)")
print(f"Barrier, coupling halved at y=+/-1: {varying_barrier:.5f} eV")
print("done: every assertion held")
```

Printed output:

```
Largest barrier error in search tests: 3.7e-16 eV
Three-mode L: 1.03000 eV
Three-mode V: 0.12360 eV
Three-mode searched barrier: 0.14873 eV
Example L: 2.000 eV
Example V: 0.200 eV
Diabatic phonon energy: 0.050 eV
Site distance: 0.26 nm
Oxide field: 5.0 MV/cm
Temperature: 400 K
Thermal energy kT: 0.03447 eV
Diabatic crossing energy L/4: 0.5000 eV
Threshold coupling L/2: 1.0000 eV
Adiabatic minima at y = +/-: 0.97980 (dimensionless)
Energy at adiabatic minima: -0.02000 eV
Energy at barrier top: 0.30000 eV
Adiabatic barrier: 0.32000 eV
Adiabatic barrier, converted: 320.0 meV
Adiabatic gap at crossing 2V: 0.400 eV
exp(-barrier/kT): 9.293e-05 (dimensionless)
exp(-(L/4)/kT): 5.015e-07 (dimensionless)
Factor from omitted well lowering: 1.786 (dimensionless)
Scan V = 0.0 eV: searched barrier = 0.50000 eV
Scan V = 0.2 eV: searched barrier = 0.32000 eV
Scan V = 0.4 eV: searched barrier = 0.18000 eV
Scan V = 0.6 eV: searched barrier = 0.08000 eV
Scan V = 0.8 eV: searched barrier = 0.02000 eV
Scan V = 1.0 eV: searched barrier = 0.00000 eV
Scan V = 1.2 eV: searched barrier = 0.00000 eV
Curvature at top: -4.0000 eV per y^2
Curvature at wells: 0.9600 eV per y^2
Well vibrational quantum: 0.04899 eV
Barrier-frequency quantum: 0.10000 eV
Parabolic crossover temperature: 184.7 K
Parabolic tunnelling factor: 1.461 (dimensionless)
Lower-surface transmission factor: 1.468 (dimensionless)
Well zero-point factor: 1.086 (dimensionless)
Combined nuclear quantum factor, lower surface only: 1.595 (dimensionless)
Landau-Zener missed fraction: 7.20e-04 (dimensionless)
Bias for hop along field: 0.1300 eV
Downhill barrier with bias: 0.25905 eV
Uphill barrier with bias: 0.38641 eV
Downhill Boltzmann gain: 5.861 (dimensionless)
Barrier, coupling halved at y=+/-1: 0.30532 eV
done: every assertion held
```
